# Dielectric capacitance from the slope of a nondegenerate accumulation C–V curve

The capacitance of a metal–oxide–semiconductor capacitor in accumulation is often wanted as a measure of the dielectric alone. Taking the largest measured value for this purpose gives too small a number, because the accumulated electrons occupy a layer of finite thickness that acts as a second capacitor in series. In the classical model capacitor computed below, the dielectric capacitance is 0.398 µF/cm², but the capacitance at 0.35 V beyond flat band is 0.327 µF/cm². That is 18 % low, and a 20 nm oxide would be reported as 24.4 nm thick. A larger voltage reduces this error, so the extrapolation developed here matters most when leakage or a weak film keeps the bias low. The series contribution depends on the accumulated charge, which is not read directly from one capacitance value. The voltage derivative of the capacitance supplies the missing information and allows the charge to be eliminated.

Consider a planar, uniformly doped n-type semiconductor with donor density \(N\) and permittivity \(\varepsilon\). Let \(\phi(x)\) be the electrostatic potential relative to the neutral bulk, with \(x\) measured inward from the oxide, and let \(\psi=\phi(0)>0\) in accumulation. The gate voltage \(V\) is measured from flat band, and \(Q>0\) is the magnitude of the net semiconductor charge per area. All capacitances are per area. With \(\beta=q/(kT)\), Boltzmann electrons and fully ionized donors, Poisson's equation is

\[
\frac{d^2\phi}{dx^2}=\frac{qN}{\varepsilon}\left(e^{\beta\phi}-1\right).
\]

Multiply by \(2\,d\phi/dx\). The left side becomes the derivative of \((d\phi/dx)^2\), and the right side can be integrated over \(\phi\) from the bulk, where both \(\phi\) and its gradient vanish:

\[
\left(\frac{d\phi}{dx}\right)^2=\frac{2qN}{\varepsilon\beta}\left(e^{\beta\phi}-\beta\phi-1\right).
\]

Gauss's law gives \(Q=-\varepsilon\,\phi'(0)\), which is positive because the potential falls into the semiconductor. With \(u=\beta\psi\) and \(q/\beta=kT\),

\[
Q^2=2\varepsilon kTN\,F(u),\qquad F(u)=e^u-u-1. \tag{1}
\]

In strong accumulation \(e^u\gg u+1\), so \(Q\) is proportional to \(e^{\beta\psi/2}\). The semiconductor capacitance is then

\[
C_s\equiv\frac{dQ}{d\psi}=\frac{\beta Q}{2},
\qquad\text{hence}\qquad
\frac{dC_s}{dQ}=\frac{\beta}{2}. \tag{2}
\]

The factor one half comes from the square root in (1): the electron density at the surface grows as \(e^u\), but the layer becomes thinner as it fills.

If no charge is held in interface traps, the gate voltage divides between semiconductor and dielectric as

\[
V=\psi+\frac{Q}{C_{ox}}.
\]

A constant fixed charge shifts the flat-band voltage and leaves derivatives with respect to \(V\) unchanged. Differentiating with respect to \(Q\), and using \(C=dQ/dV\), gives

\[
\frac1C=\frac1{C_s}+\frac1{C_{ox}}. \tag{3}
\]

Now differentiate (3) with respect to \(V\), holding \(C_{ox}\) constant. Since \(C_s\) depends on \(V\) through \(Q\),

\[
-\frac{1}{C^2}\frac{dC}{dV}
=-\frac{1}{C_s^2}\frac{dC_s}{dQ}\frac{dQ}{dV}
=-\frac{g\,C}{C_s^2},
\qquad g\equiv\frac{dC_s}{dQ}.
\]

Multiplication by \(-C\) gives \((dC/dV)/C=g\,C^2/C_s^2\). From (3), \(C/C_s=1-C/C_{ox}\), and therefore

\[
\frac1C\frac{dC}{dV}=g\left(1-\frac{C}{C_{ox}}\right)^2. \tag{4}
\]

This relation does not yet assume an exponential charge law; it holds for any smooth \(Q(\psi)\) in series with a constant dielectric. The statistics enter through \(g\). Insert \(g=\beta/2\) from (2) and take the positive root, since \(C<C_{ox}\):

\[
y\equiv\sqrt{\frac1C\frac{dC}{dV}}
=\sqrt{\frac{\beta}{2}}\left(1-\frac{C}{C_{ox}}\right). \tag{5}
\]

The charge has disappeared. A plot of \(y\) against \(C\) is a straight line that reaches zero at \(C=C_{ox}\). For p-type material accumulation lies at negative \(V\), and \(|dC/dV|\) takes the place of \(dC/dV\). Neither the doping nor the semiconductor permittivity is needed. The temperature is not needed for the zero crossing either, but it fixes the intercept at \(C=0\). If that intercept is \(b\), then \(b^2=q/(2kT)\) and

\[
T_b=\frac{q}{2kb^2}. \tag{6}
\]

A value of \(T_b\) different from the actual temperature shows that the line does not follow (5) in the range used.

The same result can be plotted with \(1/C\) on the vertical axis. Divide the square of (5) by \(C^2\):

\[
\frac{1}{C^3}\frac{dC}{dV}=\frac{\beta}{2}\left(\frac1C-\frac1{C_{ox}}\right)^2.
\]

Because \(d(C^{-2})/dV=-2C^{-3}\,dC/dV\), the left side is \(-\tfrac12\,d(C^{-2})/dV\). Taking the positive root gives

\[
\frac1C=\frac1{C_{ox}}+\sqrt{\frac{kT}{q}\left(-\frac{d(C^{-2})}{dV}\right)}. \tag{7}
\]

The intercept is now \(1/C_{ox}\). Equations (5) and (7) are algebraically equivalent, although least-squares fits to them weight the data differently.

Some measurement errors can be read directly from (5). If every \(dC/dV\) is multiplied by the same factor, all values of \(y\) are multiplied by its square root: the zero crossing stays in place, but \(T_b\) changes. If the electrode area is wrong, \(C\) and \(dC/dV\) are scaled together, \(y\) is unchanged, and the extracted \(C_{ox}\) carries the full area error.

At low bias the extrapolation is useful because saturation is slow. From (3), \(1-C/C_{ox}=C_{ox}/(C_{ox}+C_s)\). When \(C_s\gg C_{ox}\) and most of the voltage falls across the dielectric, \(Q\simeq C_{ox}V\) and \(C_s\simeq\beta C_{ox}V/2\), so the remaining deficit is about \(2kT/(qV)\). Within the nondegenerate model it falls as \(1/V\), not exponentially. A larger voltage, however, also drives the electrons towards degeneracy, where the model fails. In the example below the classical surface density already exceeds the effective density of states at 1 V, so this limiting form is not reached within the range where the model holds.

The usable range therefore has two ends. At the lower end the terms \(u+1\) in (1) matter. Write \(Q=A\sqrt F\), with primes denoting derivatives with respect to \(u\). Then

\[
C_s=\frac{\beta A F'}{2\sqrt F},\qquad
\frac{dC_s}{d\psi}=\beta^2A\left(\frac{F''}{2\sqrt F}-\frac{F'^2}{4F^{3/2}}\right).
\]

Dividing the second expression by \(dQ/d\psi=C_s\) gives

\[
g=\beta\left(\frac{F''}{F'}-\frac{F'}{2F}\right). \tag{8}
\]

For large \(u\),

\[
\frac{F''}{F'}=\frac1{1-e^{-u}}\simeq1+e^{-u},\qquad
\frac{F'}{F}=\frac{1-e^{-u}}{1-(u+1)e^{-u}}\simeq1+ue^{-u},
\]

and therefore, to first order in \(e^{-u}\) at large \(u\),

\[
g\simeq\frac\beta2\left[1+(2-u)e^{-u}\right]. \tag{9}
\]

At large \(u\), \(g\) approaches \(\beta/2\) from below.

At the upper end Fermi–Dirac statistics reduce \(g\). Let \(z=\exp[(E_F-E_c)/kT]\) at the surface, with Fermi level \(E_F\) and conduction-band edge \(E_c\), and let \(N_c\) be the effective density of states. For a parabolic band, expanding the occupation as \(ze^{-e}-z^2e^{-2e}\), with \(e\) the kinetic energy divided by \(kT\), gives

\[
\frac n{N_c}=z-\frac{z^2}{2^{3/2}}+\cdots .
\]

When the surface density far exceeds the doping, \(F'\) is proportional to this density. Since \(dz/du=z\), integration and differentiation give

\[
F\propto z-\frac{z^2}{2^{5/2}},\qquad
F''\propto z-\frac{z^2}{2^{1/2}}.
\]

Consequently \(F''/F'\simeq1-2^{-3/2}z\) and \(F'/F\simeq1-2^{-5/2}z\). Equation (8) then becomes

\[
g\simeq\frac\beta2\left(1-\frac{3z}{4\sqrt2}\right). \tag{10}
\]

A changing \(g\) biases the extrapolation in a direction that can be found. Put \(s=1-C/C_{ox}\), so that \(y=\sqrt g\,s\), and define \(a=\tfrac12\,d\ln g/d\ln s\). Then \(dy/ds=\sqrt g\,(1+a)\). The tangent reaches zero at \(s-y/(dy/ds)=s-s/(1+a)\), which gives

\[
\frac{C_{\rm tangent}}{C_{ox}}=1-\frac{s\,a}{1+a}. \tag{11}
\]

Going deeper into accumulation means decreasing \(s\). If \(g\) falls on the way, \(a>0\) and the tangent underestimates \(C_{ox}\). If \(g\) rises, \(-1<a<0\) gives an overestimate. A constant error in \(g\) does not move the zero.

For a worked case take an n-type Ga₂O₃ capacitor at 300 K, with relative permittivity 10, effective mass 0.28 electron masses and doping \(10^{16}\) cm⁻³. The dielectric is 20 nm thick with relative permittivity 9, so that \(C_{ox}=0.39844\) µF/cm². The mass gives \(N_c=3.72\times10^{18}\) cm⁻³. Poisson's equation was solved by a finite-volume method at prescribed gate voltages, and \(C\) and \(dC/dV\) were formed from central differences of \(Q(V)\) with a 2 mV step. Eleven voltages from 0.15 to 0.35 V enter an unweighted least-squares line. Three of the classical points are:

| \(V\) (V) | \(u\) | \(C\) (µF/cm²) | \(dC/dV\) (µF/cm²/V) | \(y\) (V⁻¹ᐟ²) |
|---|---|---|---|---|
| 0.15 | 2.816 | 0.25710 | 0.56874 | 1.4873 |
| 0.25 | 3.955 | 0.30118 | 0.33157 | 1.0492 |
| 0.35 | 4.763 | 0.32697 | 0.19826 | 0.7787 |

For the last row, \(y=\sqrt{0.19826/0.32697}=0.7787\) V⁻¹ᐟ². The end points alone give a slope of \((0.7787-1.4873)/(0.32697-0.25710)=-10.14\), in V⁻¹ᐟ² per µF/cm², and a zero at \(0.32697+0.7787/10.14=0.4038\) µF/cm². The fit to all eleven points has slope \(-10.172\) and intercept 4.1095 V⁻¹ᐟ², hence

\[
C_{ox}^{\rm fit}=\frac{4.1095}{10.172}=0.4040\ \mu\mathrm{F/cm^2}.
\]

This is 1.4 % above the input value, whereas the last data point itself is 18 % below it. Fitting (7) gives nearly the same error, +1.45 %.

The intercept is less accurate. Equation (5) predicts 4.398 V⁻¹ᐟ² at 300 K, while the fitted value corresponds to \(T_b=344\) K. The table shows why. Dividing \(y^2\) by \((\beta/2)(1-C/C_{ox})^2\) gives \(2g/\beta=0.909\), 0.955 and 0.974 in the three rows. The band bending is not large enough for \(g\) to have reached its limit, and its rise across the window makes the line too shallow. By (11), a rising \(g\) also places the zero too high.

Fermi–Dirac statistics act in the opposite direction. In the classical calculation the surface density rises from 0.045 to 0.315 of \(N_c\) across the window, so degeneracy is not negligible at its upper end. With the voltages held fixed, the Fermi–Dirac calculation gives 0.3947 µF/cm², 0.9 % below the input. This small error is partly a cancellation: degeneracy lowers the extracted value by 2.3 % relative to the classical fit, which was too high. The tangent at 0.31 V, where degeneracy has more weight, reaches zero at 0.978 of the true \(C_{ox}\).

A larger correction comes from the wave nature of the electrons. At a hard wall the standing waves vary as \(\sin kx\). In a flat potential the thermal density relative to its bulk value is the average of \(2\sin^2kx=1-\cos2kx\) over a Gaussian distribution of \(k\) with variance \(mkT/\hbar^2=2\pi/\lambda^2\), where \(m\) is the effective mass and \(\lambda=h/\sqrt{2\pi mkT}\). Thus

\[
\frac{n(x)}{n_{\rm bulk}}=1-e^{-4\pi x^2/\lambda^2},\qquad
\int_0^\infty e^{-4\pi x^2/\lambda^2}\,dx=\frac\lambda4. \tag{12}
\]

Here \(\lambda=8.13\) nm, and the missing width is 2.03 nm. If it were a charge-free layer of fixed width \(t\), it would add \(Qt/\varepsilon\) to the voltage. Equation (5) would then keep its form, with \(1/C_{ox}\) replaced by \(1/C_{ox}+t/\varepsilon\). The extrapolation cannot separate such a layer from the dielectric. With \(t=\lambda/4\) the series value would be 0.365 µF/cm².

That estimate applies a flat-potential width to a strongly bent band. A less crude calculation multiplies the local Boltzmann density by the factor in (12) and solves Poisson's equation again; this is the modified local density approximation. At 0.35 V its electron number in the first 50 nm is 1.7 % larger than that from Schrödinger's equation in the same potential. For Fermi–Dirac electrons the factor is needed separately for each magnitude \(K\) of the three-dimensional wave vector. Its component normal to the wall is \(K\mu\), with \(\mu\) uniformly distributed between 0 and 1, so the average of \(1-\cos(2K\mu x)\) over directions is \(1-\sin(2Kx)/(2Kx)\). This multiplies the Fermi–Dirac occupation at each \(K\). The four extractions, with the same voltages and input \(C_{ox}\), are:

| Electron model | Fitted \(C_{ox}\) (µF/cm²) | Error from input | \(T_b\) (K) |
|---|---|---|---|
| Classical | 0.404 | +1.4 % | 344 |
| Fermi–Dirac | 0.395 | −0.9 % | 322 |
| Wall repulsion | 0.385 | −3.3 % | 382 |
| Both | 0.378 | −5.0 % | 364 |

The wall calculation lies between the classical result and the fixed-layer estimate, which becomes 0.370 µF/cm² when fitted over the same voltages. A layer of width \(\lambda/4\) therefore overstates the effect here, although part of the gap comes from the local approximation itself. With both effects included in this local model, the extracted capacitance is 5 % low and the inferred oxide thickness about 5 % high. Close agreement in electron number at one voltage does not guarantee the same accuracy in \(C\) and \(dC/dV\), and here the local model understates the quantum bias: a self-consistent Schrödinger–Poisson solution with the same hard wall gives about −5.4 % with Boltzmann and −6.3 % with Fermi–Dirac occupation. In the local model the reciprocal plot (7) gives the same −5.0 %, so changing the plot does not remove the bias. Nor does \(T_b\) give its size or sign: 344 K accompanies an overestimate and 364 K an underestimate.

Interface traps break another assumption. Suppose that they follow the slow gate sweep but not the small alternating signal, and let their density \(D_{it}\) be constant in energy, with \(C_{it}=qD_{it}\). The measured capacitance still obeys (3), but the sweep voltage becomes \(V=\psi+(Q+C_{it}\psi)/C_{ox}\), apart from a constant. Its derivative \(dV/d\psi\) is \((C_{ox}+C_s+C_{it})/C_{ox}\) instead of \((C_{ox}+C_s)/C_{ox}\), so

\[
y^2=\frac{C_{ox}+C_s}{C_{ox}+C_s+C_{it}}\;g\left(1-\frac C{C_{ox}}\right)^2. \tag{13}
\]

The first factor approaches one as \(C_s\) grows. The traps therefore depress the low-capacitance points most and move the zero upward. For \(D_{it}=10^{12}\) cm⁻² eV⁻¹, \(C_{it}=0.16\) µF/cm². In a classical calculation over the same range of band bending, the fitted \(C_{ox}\) rises by 1.4 % relative to the trap-free fit, and \(T_b\) becomes 410 K. If the gate-voltage window is held fixed instead, the traps reduce the band bending and the rise is larger. Traps that also follow the alternating signal add to the measured capacitance and require a different analysis.

The semiconductor parameters are rough typical values for Ga₂O₃, and the doping is that of a lightly doped layer. The dielectric resembles aluminium oxide; its permittivity is at the low end of what is called high-k. The largest classical oxide field is 0.11 MV/cm, far below a rough breakdown field of 5 MV/cm. An ideal film of this kind could therefore be biased to several volts, where the largest measured capacitance, though still lowered by the finite electron layer, lies closer to \(C_{ox}\) than at 0.35 V, and the extrapolation has less to offer. With quantum and degenerate electrons that value is still about 7–8 % low at 3–5 V, far more than \(2kT/(qV)\) suggests. For an assumed 1.5 eV barrier and a tunnelling mass of 0.3 electron masses, the semiclassical exponent for transmission through the oxide at 0.11 MV/cm is 132, so direct tunnelling through an ideal film is negligible in the voltage window used here. At several volts the barrier becomes triangular and tunnelling grows steeply, so it has to be estimated again. Leakage through defects is not covered by this estimate. A 10 µm semiconductor layer with mobility 100 cm²/Vs has a series resistance \(R\) of \(6.2\times10^{-3}\) Ω cm². At 100 kHz the relative capacitance error, \((\omega RC)^2\) with \(\omega\) the angular frequency, is about \(1.6\times10^{-6}\). Among the effects computed for this example, wall repulsion moves the result most, in the local approximation by −4.7 % relative to the classical fit. Exchange, correlation, image forces and penetration of the electrons into the oxide are left out, so the −5 % total is a model estimate, not a correction factor for a measured device.

A thinner gate stack makes the method harder to use. At the upper end of the classical window \(Q=0.0904\) µC/cm², and (2) gives \(C_s\simeq0.0904/(2\times0.02585)=1.75\) µF/cm². With the present dielectric this approximation gives a remaining deficit of \(0.398/(0.398+1.75)=0.19\), close to the 0.18 found from the computed capacitance. With a dielectric of 2 µF/cm² on the same semiconductor, at the same charge, it would be \(2/(2+1.75)=0.53\). The nondegenerate data would then end before \(C\) had reached half of \(C_{ox}\), and going further would require more degenerate electrons. The fixed-layer contribution \(t/\varepsilon\) would also be a larger fraction of \(1/C_{ox}\). For such a stack the straight line is better replaced by a fit of the whole accumulation curve with quantum and degenerate electron densities.
